# The WKB action fixes a barrier's width, not its left-right asymmetry: test program

```python
# RESULT UNDER TEST
# For a one-hump barrier V(x) with top V_m and a = hbar/sqrt(2m), the action
#   theta(E) = (1/a) * integral of sqrt(V(x)-E) dx between the turning points
# determines the width w(U) = x2(U)-x1(U) at every height U:
#   w(U) = -(2a/pi) * integral_U^{V_m} theta'(E)/sqrt(E-U) dE,
# but not the midpoint (x1+x2)/2. Sheared barriers share the same theta.
# Energies are in eV from the bulk conduction-band edge, lengths in nm.
# Example: image-lowered depletion barrier, rough erbium-silicide/n-Si values.
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

q_e, hbar, m_e, k_B = const.e, const.hbar, const.m_e, const.k
eps_r, donors_cm3, schottky_eV = 11.7, 5e18, 0.30
m_light, m_heavy, gap_eV, alpha_np = 0.19, 0.92, 1.12, 0.5
T_cold, T_room = 77.0, 300.0
eps = eps_r * const.epsilon_0
donors = donors_cm3 * 1e6


def fermi_offset(temp):
    """Fermi energy minus band edge (eV) for n = donors, six valleys."""
    kT = k_B * temp
    m_dos = m_e * (m_light**2 * m_heavy) ** (1 / 3)
    n_c = 12 * (m_dos * kT / (2 * np.pi * hbar**2)) ** 1.5

    def excess(eta):
        # t = y^2 removes the square-root behaviour at the band edge
        val = quad(lambda y: 2 * y * y * expit(eta - y * y), 0, 9)[0]
        return n_c * 2 / np.sqrt(np.pi) * val - donors
    return brentq(excess, -12, 12) * kT / q_e


zeta_cold, zeta_room = fermi_offset(T_cold), fermi_offset(T_room)
bending = schottky_eV + zeta_cold
W = np.sqrt(2 * eps * bending / (q_e * donors)) * 1e9
image = q_e / (16 * np.pi * eps) * 1e9            # eV nm
a2 = hbar**2 / (2 * m_light * m_e) / q_e * 1e18   # eV nm^2
a = np.sqrt(a2)


def barrier(x):
    return bending * (1 - x / W) ** 2 - image / x


def slope(x):
    return -2 * bending / W * (1 - x / W) + image / x**2


x_top = brentq(slope, 1e-3, W / 3, xtol=1e-14)
V_top = barrier(x_top)


def turning(E):
    left = brentq(lambda x: barrier(x) - E, 1e-4, x_top, xtol=1e-13)
    right = brentq(lambda x: barrier(x) - E, x_top, W, xtol=1e-13)
    return left, right


def width(E):
    left, right = turning(E)
    return right - left


nodes, weights = np.polynomial.legendre.leggauss(240)
phi_full, wt_full = nodes * np.pi / 2, weights * np.pi / 2
phi_half, wt_half = (nodes + 1) * np.pi / 4, weights * np.pi / 4


def action(E, alpha=0.0):
    """Action from its definition; alpha (1/eV) adds nonparabolicity."""
    left, right = turning(E)
    half = (right - left) / 2
    x = (left + right) / 2 + half * np.sin(phi_full)
    depth = np.maximum(barrier(x) - E, 0)
    integrand = np.sqrt(depth * (1 - alpha * depth))
    return half * np.sum(wt_full * np.cos(phi_full) * integrand) / a


def abel_width(d_action, top, U, a_value):
    """Width at height U from the energy derivative of the action."""
    if U >= top:
        return 0.0          # the data assign no barrier above their top
    E = U + (top - U) * np.sin(phi_half) ** 2
    total = np.sum(wt_half * np.cos(phi_half) * d_action(E))
    return -4 * a_value / np.pi * np.sqrt(top - U) * total


# --- the action depends on the barrier only through the width -------------
heights = np.array([0.05, 0.10, 0.15])
theta_def = np.array([action(E) for E in heights])
for E, th in zip(heights, theta_def):
    U = E + (V_top - E) * np.sin(phi_half) ** 2
    w_nodes = np.array([width(u) for u in U])
    layered = np.sqrt(V_top - E) / a * np.sum(
        wt_half * np.cos(phi_half) * w_nodes)
    assert abs(layered / th - 1) < 1e-6

# --- inversion of the directly computed action ----------------------------
theta_fit = Chebyshev.interpolate(
    lambda E: np.array([action(e) for e in E]), 60, domain=[0.005, V_top])
d_theta = theta_fit.deriv()
w_true = np.array([width(U) for U in heights])
w_abel = np.array([abel_width(d_theta, V_top, U, a) for U in heights])
assert np.max(np.abs(w_abel / w_true - 1)) < 1e-5

# --- analytic case: depletion parabola without image force ----------------


def parabola_action(E):
    end = W * (1 - np.sqrt(E / bending))
    # x = end - y^2 makes the integrand smooth at the turning point

    def f(y):
        d = bending * (1 - (end - y * y) / W) ** 2 - E
        return 2 * y * np.sqrt(max(d, 0.0))
    return quad(f, 0, np.sqrt(end), epsabs=1e-12, epsrel=1e-12)[0] / a


def parabola_slope(E):
    return -W / (2 * a * np.sqrt(bending)) * np.arccosh(np.sqrt(bending / E))


step = 1e-4
for U in heights:
    fd = (parabola_action(U + step) - parabola_action(U - step)) / (2 * step)
    assert abs(fd / parabola_slope(U) - 1) < 1e-4
    w_par = abel_width(parabola_slope, bending, U, a)
    assert abs(w_par / (W * (1 - np.sqrt(U / bending))) - 1) < 1e-6
theta_parabola = parabola_action(0.05)

# --- partners with the same width function but other midpoints ------------
s = np.linspace(0, 1, 401)                        # U = V_top*(1-s^2)
walls = np.array([(x_top, x_top)]
                 + [turning(V_top * (1 - v * v)) for v in s[1:]])
x_left, x_right = walls[:, 0], walls[:, 1]
w_tab = x_right - x_left
n_slab = 3000


def midpoints(lo, hi):
    h = (hi - lo) / n_slab
    return lo + h * (np.arange(n_slab) + 0.5), h


x_mid, h = midpoints(x_left[-1], x_right[-1])
V_actual = np.maximum(barrier(x_mid), 0)


def partner(x_nodes, s_nodes):
    x, _ = midpoints(x_nodes[0], x_nodes[-1])
    return np.maximum(V_top * (1 - CubicSpline(x_nodes, s_nodes)(x) ** 2), 0)


V_wall = partner(w_tab, s)
V_sym = partner(np.concatenate([-w_tab[:0:-1] / 2, w_tab / 2]),
                np.concatenate([-s[:0:-1], s]))
theta_partner = {}
for name, V in (("wall", V_wall), ("sym", V_sym)):
    theta_partner[name] = np.array(
        [np.sum(np.sqrt(np.maximum(V - E, 0))) * h / a for E in heights])
    # midpoint sums of a square-root endpoint limit the accuracy here
    assert np.max(np.abs(theta_partner[name] / theta_def - 1)) < 1e-3


# --- exact transmission by slabs ------------------------------------------
def transmission(E, V, dx, a_sq, left=0.0, right=0.0):
    E = np.atleast_1d(E).astype(float)
    k_l, k_r = np.sqrt((E - left) / a_sq), np.sqrt((E - right) / a_sq)
    k = np.sqrt((E[None, :] - V[:, None]) / a_sq + 0j) + 1e-12
    c, sn = np.cos(k * dx), np.sin(k * dx)
    over, times = sn / k, sn * k
    psi, dpsi = np.ones_like(E) + 0j, 1j * k_r
    for i in range(len(V) - 1, -1, -1):
        psi, dpsi = (c[i] * psi - over[i] * dpsi,
                     times[i] * psi + c[i] * dpsi)
    incident = (psi + dpsi / (1j * k_l)) / 2
    return k_r / k_l / np.abs(incident) ** 2


kap = np.sqrt((0.2 - 0.05) / a2)
T_rect = 1 / (1 + 0.2**2 * np.sinh(kap * 3) ** 2 / (4 * 0.05 * 0.15))
T_num = transmission(0.05, np.full(300, 0.2), 0.01, a2)[0]
assert abs(T_num / T_rect - 1) < 1e-7

probe = np.array([0.03, 0.05, 0.08, 0.10, 0.12])
T_actual = transmission(probe, V_actual, h, a2)
T_wall = transmission(probe, V_wall, h, a2)
T_sym = transmission(probe, V_sym, h, a2)
T_deep = transmission(probe, V_actual, h, a2, left=-1.0)
T_mirror = transmission(probe, V_actual[::-1], h, a2, right=-1.0)
assert np.max(np.abs(T_mirror / T_deep - 1)) < 1e-7
assert np.max(np.abs(T_wall / T_actual - 1)) > 0.02
assert np.max(np.abs(T_sym / T_actual - 1)) > 0.02


# --- inversion of exact transmission data: size of the WKB error ----------
def quantum_widths(stretch):
    """Apparent top and widths from exact transmission.

    Widening the barrier by the stretch is the same as dividing a by it at
    unchanged x, so the widths come out on the original x scale.
    """
    a_sq = a2 / stretch**2

    def th(E):
        return 0.5 * np.log(1 / transmission(E, V_actual, h, a_sq) - 1)
    top = brentq(lambda E: th(E)[0], 0.1, 0.6, xtol=1e-9)
    fit = Chebyshev.interpolate(th, 24, domain=[0.03, top]).deriv()
    found = [abel_width(fit, top, U, np.sqrt(a_sq)) for U in heights]
    return top, np.array(found)


top_1, w_q1 = quantum_widths(1)
top_4, w_q4 = quantum_widths(4)
err_1, err_4 = w_q1 / w_true - 1, w_q4 / w_true - 1
assert np.max(np.abs(err_4)) < np.max(np.abs(err_1))

# --- field misread when the metal-side wall is assumed vertical -----------
dU = 1e-4
U0 = 0.10
w_hi = abel_width(d_theta, V_top, U0 + dU, a)
w_lo = abel_width(d_theta, V_top, U0 - dU, a)
field_read = 2 * dU / (w_lo - w_hi) * 10          # V/nm -> MV/cm
x1_0, x2_0 = turning(U0)
field_true = abs(slope(x2_0)) * 10
field_rule = 10 / (1 / abs(slope(x2_0)) + 1 / slope(x1_0))
assert abs(field_read / field_rule - 1) < 1e-3

# --- energies that weight the zero-bias conductance -----------------------
E_grid = np.linspace(0.0005, 0.8, 1600)
top_slope = d_theta(V_top)
th_grid = np.array([action(E) if E < V_top - 1e-6 else
                    top_slope * (E - V_top) for E in E_grid])
D_grid = expit(-2 * th_grid)


def mean_energy(temp, zeta):
    weight = D_grid * expit((zeta - E_grid) * q_e / (k_B * temp))
    return np.sum(weight * E_grid) / np.sum(weight)


E_cold = mean_energy(T_cold, zeta_cold)
E_room = mean_energy(T_room, zeta_room)
assert E_cold < E_room
mass_ratio = np.sqrt(m_heavy / m_light)
debye = np.sqrt(eps * k_B * T_cold / (q_e**2 * donors)) * 1e9
np_change = action(0.05, alpha_np) / theta_def[0] - 1

print(f"Inputs: Schottky barrier {schottky_eV:.2f} eV, T {T_cold:.0f} K")
print(f"  donors {donors_cm3:.1e} cm^-3, permittivity {eps_r}")
print(f"  masses light {m_light}, heavy {m_heavy} (free-electron masses)")
print(f"Fermi level minus band edge, 77 K: {zeta_cold*1e3:.2f} meV")
print(f"Fermi level minus band edge, 300 K: {zeta_room*1e3:.2f} meV")
print(f"Band bending, 77 K: {bending:.4f} eV")
print(f"Band bending, 300 K: {schottky_eV+zeta_room:.4f} eV")
print(f"Depletion width W: {W:.3f} nm")
print(f"Image constant e^2/(16 pi eps): {image:.5f} eV nm")
print(f"a = hbar/sqrt(2m): {a:.5f} eV^0.5 nm")
print(f"Barrier top: {V_top:.4f} eV at x = {x_top:.3f} nm")
print(f"Image lowering of the top: {bending-V_top:.4f} eV")
print("U (eV) | x1 (nm) | x2 (nm) | theta | w true (nm) | w Abel (nm)")
for i, U in enumerate(heights):
    l, r = turning(U)
    print(f"  {U:.2f} | {l:.4f} | {r:.4f} | {theta_def[i]:.4f}"
          f" | {w_true[i]:.5f} | {w_abel[i]:.5f}")
print(f"Largest relative Abel error: {np.max(abs(w_abel/w_true-1)):.1e}")
print(f"theta at 0.05 eV without image force: {theta_parabola:.4f}")
print("Partner actions at U = 0.05, 0.10, 0.15 eV:")
print("  vertical wall:", *[f"{v:.4f}" for v in theta_partner["wall"]])
print("  symmetric:    ", *[f"{v:.4f}" for v in theta_partner["sym"]])
print(f"Field at x2, U = 0.10 eV, true: {field_true:.4f} MV/cm")
print(f"  read with a vertical wall: {field_read:.4f} MV/cm")
print("Exact transmission at E = 0.05 eV (leads at 0 eV):")
print(f"  actual {T_actual[1]:.4e}, vertical wall {T_wall[1]:.4e}")
print(f"  symmetric {T_sym[1]:.4e}")
print(f"  WKB exp(-2 theta): {np.exp(-2*theta_def[0]):.4e}")
print(f"  WKB 1/(1+exp(2 theta)): {expit(-2*theta_def[0]):.4e}")
print(f"  actual, metal lead at -1 eV: {T_deep[1]:.4e}")
print(f"  its mirror, leads exchanged: {T_mirror[1]:.4e}")
print("Widths from exact transmission, U = 0.05, 0.10, 0.15 eV:")
print("  this barrier (nm):", *[f"{v:.3f}" for v in w_q1])
print("  error (%):", *[f"{100*v:.1f}" for v in err_1])
print("  four times wider, error (%):", *[f"{100*v:.1f}" for v in err_4])
print(f"  apparent top: {top_1:.4f} eV; wider barrier: {top_4:.4f} eV")
print(f"Mean conductance energy, 77 K: {E_cold*1e3:.1f} meV")
print(f"Mean conductance energy, 300 K, same barrier: {E_room*1e3:.1f} meV")
print(f"Heavy/light valley action ratio: {mass_ratio:.3f}")
print("  heavy/light WKB transmission at 0.05 eV: "
      f"{np.exp(-2*theta_def[0]*(mass_ratio-1)):.2e}")
print(f"Nonparabolicity {alpha_np}/eV, theta(0.05): {100*np_change:.2f} %")
print(f"Mean donor spacing: {donors**(-1/3)*1e9:.2f} nm")
print(f"Mean donor number in a cube of side W: {donors*(W*1e-9)**3:.2f}")
print(f"Debye length at 77 K (nondegenerate): {debye:.2f} nm")
print(f"Largest depletion field: {20*bending/W:.3f} MV/cm")
print(f"Band bending / gap ({gap_eV} eV): {bending/gap_eV:.3f}")
print("PASS")
```

Printed output:

```
Inputs: Schottky barrier 0.30 eV, T 77 K
  donors 5.0e+18 cm^-3, permittivity 11.7
  masses light 0.19, heavy 0.92 (free-electron masses)
Fermi level minus band edge, 77 K: 5.46 meV
Fermi level minus band edge, 300 K: -42.35 meV
Band bending, 77 K: 0.3055 eV
Band bending, 300 K: 0.2576 eV
Depletion width W: 8.888 nm
Image constant e^2/(16 pi eps): 0.03077 eV nm
a = hbar/sqrt(2m): 0.44780 eV^0.5 nm
Barrier top: 0.2153 eV at x = 0.697 nm
Image lowering of the top: 0.0902 eV
U (eV) | x1 (nm) | x2 (nm) | theta | w true (nm) | w Abel (nm)
  0.05 | 0.1246 | 5.0808 | 3.0673 | 4.95618 | 4.95618
  0.10 | 0.1580 | 3.5893 | 1.8611 | 3.43125 | 3.43125
  0.15 | 0.2188 | 2.3990 | 0.9254 | 2.18017 | 2.18017
Largest relative Abel error: 9.2e-14
theta at 0.05 eV without image force: 3.6206
Partner actions at U = 0.05, 0.10, 0.15 eV:
  vertical wall: 3.0673 1.8611 0.9254
  symmetric:     3.0673 1.8611 0.9253
Field at x2, U = 0.10 eV, true: 0.3859 MV/cm
  read with a vertical wall: 0.3735 MV/cm
Exact transmission at E = 0.05 eV (leads at 0 eV):
  actual 4.1510e-03, vertical wall 4.0870e-03
  symmetric 3.8974e-03
  WKB exp(-2 theta): 2.1665e-03
  WKB 1/(1+exp(2 theta)): 2.1618e-03
  actual, metal lead at -1 eV: 2.8675e-03
  its mirror, leads exchanged: 2.8675e-03
Widths from exact transmission, U = 0.05, 0.10, 0.15 eV:
  this barrier (nm): 4.772 3.130 1.646
  error (%): -3.7 -8.8 -24.5
  four times wider, error (%): -1.3 -3.5 -5.7
  apparent top: 0.1918 eV; wider barrier: 0.2230 eV
Mean conductance energy, 77 K: 16.3 meV
Mean conductance energy, 300 K, same barrier: 118.7 meV
Heavy/light valley action ratio: 2.200
  heavy/light WKB transmission at 0.05 eV: 6.33e-04
Nonparabolicity 0.5/eV, theta(0.05): -2.72 %
Mean donor spacing: 5.85 nm
Mean donor number in a cube of side W: 3.51
Debye length at 77 K (nondegenerate): 0.93 nm
Largest depletion field: 0.687 MV/cm
Band bending / gap (1.12 eV): 0.273
PASS
```
